# Resistivity from an Einstein mode and the superlinear curve of ReO3: verification in Python

```python
# Result under test: in the uniform-drift solution of the Boltzmann equation an
# Einstein mode of energy theta scatters electrons at the rate
#   1/tau = (pi*lam*theta/2) * (theta/T) / sinh(theta/(2T))^2   (hbar = kB = 1),
# and adding it to an acoustic Bloch-Grueneisen rate gives a resistivity whose
# slope keeps rising with T where the acoustic slope alone does not.
# T: temperature as an energy (eV); lam: transport coupling constant;
# gamma = lam*theta/2: density of states times squared coupling (eV);
# resistivity = m/(n tau), in angstrom when measured in units of hbar/e^2.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, zeta

THETA_D, THETA_E = 0.02, 0.08      # eV
LAM_A, LAM_E = 0.1, 0.3
DENSITY = 0.02                     # electrons per cubic angstrom
HBAR2_M = sc.hbar**2 / (sc.m_e * sc.e) * 1e20      # eV angstrom^2
KELVIN = sc.e / sc.k                               # kelvin per eV
MICRO_OHM_CM = sc.hbar / sc.e**2 * 1e-10 * 1e8     # per angstrom


def einstein_rate(T, theta=THETA_E, lam=LAM_E):
    return np.pi * lam * theta / 2 * (theta / T) / np.sinh(theta / (2 * T))**2


def acoustic_rate(T, theta=THETA_D, lam=LAM_A):
    integral = quad(lambda z: z**5 / (4 * np.sinh(z / 2)**2), 0, theta / T,
                    epsabs=0, epsrel=1e-11, limit=200)[0]
    return 8 * np.pi * lam * T * (T / theta)**4 * integral


def total_rate(T):
    return acoustic_rate(T) + einstein_rate(T)


def resistivity(rate):
    return rate / (HBAR2_M * DENSITY)


def slope(rate_function, T):
    step = 1e-3 * T
    return (rate_function(T + step) - rate_function(T - step)) / (2 * step)


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


def bose(w, T):
    return 1 / np.expm1(w / T)


# --- energy integral of the Fermi factors, by quadrature
for T in (0.01, 0.03):
    value = quad(lambda e: expit(-e / T) * expit((e + THETA_E) / T),
                 -THETA_E - 40 * T, 40 * T, points=[-THETA_E, 0],
                 epsrel=1e-10)[0]
    assert close(value, THETA_E * (bose(THETA_E, T) + 1), 1e-7)


# --- momentum loss of an explicitly drifted Fermi gas, isotropic coupling
def drifted_gas_rate(T):
    gamma = LAM_E * THETA_E / 2
    shift = 1e-3 * T                       # Fermi momentum times drift velocity
    mu, weight = np.polynomial.legendre.leggauss(6)
    weight = weight / 2
    e = np.arange(-THETA_E - 35 * T, 35 * T, T / 20)
    nb = bose(THETA_E, T)
    force = 0.0
    for m1, w1 in zip(mu, weight):
        for m2, w2 in zip(mu, weight):
            a = (e - shift * m1) / T
            b = (e + THETA_E - shift * m2) / T
            net = (expit(-a) * expit(b) * nb
                   - expit(-b) * expit(a) * (nb + 1))
            force += w1 * w2 * (m2 - m1) * net.sum() * T / 20
    return -6 * np.pi * gamma * force / shift


for T in (0.01, 0.02, 0.04):
    assert close(drifted_gas_rate(T), einstein_rate(T), 1e-5)

# --- limits of both terms
T = 10 * THETA_E
high = 2 * np.pi * LAM_E * T * (1 - THETA_E**2 / (12 * T**2))
assert close(einstein_rate(T), high, 1e-5)
T = THETA_E / 20
low = 2 * np.pi * LAM_E * THETA_E**2 / T * np.exp(-THETA_E / T)
assert close(einstein_rate(T), low, 1e-7)
T = THETA_D / 40
bloch = 8 * np.pi * LAM_A * T * (T / THETA_D)**4 * 120 * zeta(5)
assert close(acoustic_rate(T), bloch, 1e-6)
assert close(acoustic_rate(20 * THETA_D), 40 * np.pi * LAM_A * THETA_D, 1e-3)

# --- acoustic term as a sum of Einstein terms with weight 2 lam (w/theta_D)^4
for T in (0.005, 0.02):
    summed = quad(lambda w: einstein_rate(
        T, w, 4 * LAM_A * w**3 / THETA_D**4), 1e-9, THETA_D, epsrel=1e-10)[0]
    assert close(summed, acoustic_rate(T), 1e-7)

# --- slope, logarithmic exponent and inflection of the Einstein term
for T in (0.01, 0.03, 0.1):
    x = THETA_E / (2 * T)
    exponent = 2 * x / np.tanh(x) - 1
    measured = slope(einstein_rate, T)
    assert close(measured * T / einstein_rate(T), exponent, 1e-4)
    formula = 2 * np.pi * LAM_E * x**2 * exponent / np.sinh(x)**2
    assert close(measured, formula, 1e-4)
    assert measured * T / einstein_rate(T) > 1
x_star = brentq(lambda x: 4 * x / np.tanh(x) - 1 + x**2
                - 3 * (x / np.tanh(x))**2, 0.5, 3)
peak_E = minimize_scalar(lambda T: -slope(einstein_rate, T),
                         bounds=(0.015, 0.08), method='bounded',
                         options={'xatol': 1e-8}).x
assert close(peak_E, THETA_E / (2 * x_star), 1e-3)

# --- superlinear window of the sum, absent in the acoustic term alone
peak_total = minimize_scalar(lambda T: -slope(total_rate, T),
                             bounds=(0.015, 0.08), method='bounded',
                             options={'xatol': 1e-8}).x
window = np.linspace(0.003, 0.98 * peak_total, 50)
assert np.all(np.diff([slope(total_rate, T) for T in window]) > 0)
window = np.linspace(0.01, 0.03, 21)
assert np.all(np.diff([slope(acoustic_rate, T) for T in window]) < 0)
ratio_to_T = [total_rate(T) / T for T in np.linspace(0.003, 0.2, 60)]
assert np.all(np.diff(ratio_to_T) > 0)


# --- full linearised Boltzmann equation on an energy grid
def boltzmann(T, lam_a, lam_e, h=0.0005):
    """Return the uniform-drift rate and the fully solved effective rate."""
    half = int(round((THETA_E + 14 * T) / h))
    index = np.arange(-half, half + 1)
    e = index * h
    jump = index[None, :] - index[:, None]
    sep = np.abs(jump)
    n_d, n_e = int(round(THETA_D / h)), int(round(THETA_E / h))
    # one electron per cell: Debye wave vector squared over 2 kF^2
    kappa = 2**(2 / 3) / 2
    one_minus_cos = kappa * (sep / n_d)**2
    w_ac = np.where(sep <= n_d, h * 2 * lam_a / kappa * (sep / n_d)**2, 0.0)
    w_ac[sep == n_d] *= 0.5                # trapezoid end point
    w_op = np.where(sep == n_e, lam_e * THETA_E / 2, 0.0)
    safe_jump = np.where(jump == 0, 1, jump) * h
    boson = 1 / np.abs(np.expm1(safe_jump / T))    # absorption or emission
    empty = expit(e / T)
    factor = 2 * np.pi * boson * empty[None, :] / empty[:, None]
    out = factor * (w_ac + w_op)
    back = factor * w_ac * (1 - one_minus_cos)     # isotropic part drops out
    thermal = expit(-e / T) * empty / T
    drift = h * np.sum(thermal * (out - back).sum(axis=1))
    phi = np.linalg.solve(np.diag(out.sum(axis=1)) - back, np.ones(len(e)))
    return drift, 1 / (h * np.sum(thermal * phi))


def einstein_full(T):
    """Effective rate from the energy-dependent lifetime, Einstein mode alone."""
    e = np.arange(-THETA_E - 30 * T, THETA_E + 30 * T, T / 20)
    occupation = (2 * bose(THETA_E, T) + expit(-(e + THETA_E) / T)
                  + expit((e - THETA_E) / T))
    lifetime = 1 / (np.pi * LAM_E * THETA_E * occupation)
    thermal = expit(-e / T) * expit(e / T) / T
    return 1 / (np.sum(thermal * lifetime) * T / 20)


T = THETA_E / 20
low_ratio = einstein_full(T) / einstein_rate(T)
assert close(low_ratio, 3 * T / THETA_E, 1e-4)
full_T = (0.01, 0.02, 0.03)
full_total, full_E = [], []
for T in full_T:
    drift, full = boltzmann(T, LAM_A, LAM_E)
    assert close(drift, total_rate(T), 2e-3)       # grid error of order h^2
    assert full < drift
    full_total.append(full)
    drift_e, full_e = boltzmann(T, 0.0, LAM_E)
    assert close(drift_e, einstein_rate(T), 1e-4)
    assert close(full_e, einstein_full(T), 1e-4)
    assert full_e < drift_e
    full_E.append(full_e)
assert full_total[2] - full_total[1] > full_total[1] - full_total[0]

# --- unit conversion against the Drude formula in SI units
T0 = 0.025
rho0 = resistivity(total_rate(T0))
rate_si = total_rate(T0) * sc.e / sc.hbar
rho_si = sc.m_e * rate_si / (DENSITY * 1e30 * sc.e**2)
assert close(rho0 * MICRO_OHM_CM, rho_si * 1e8, 1e-9)

print("MODEL (T means kB*T; rho in units of hbar/e^2)")
print(f"electron density n = {DENSITY} 1/angstrom^3")
print(f"hbar^2/m = {HBAR2_M:.4f} eV angstrom^2")
print(f"theta_D = {THETA_D} eV, theta_E = {THETA_E} eV")
print(f"lambda_A = {LAM_A}, lambda_E = {LAM_E} (no unit)")
print("RESISTIVITY, uniform drift, angstrom")
for T in (0.005, 0.01, 0.015, 0.02, 0.025, 0.03):
    print(f"T = {T:.3f} eV: acoustic {resistivity(acoustic_rate(T)):.5f},"
          f" Einstein {resistivity(einstein_rate(T)):.5f},"
          f" total {resistivity(total_rate(T)):.5f}")
print("SLOPE d rho/dT (angstrom/eV) and exponent d ln rho/d ln T")
for T in (0.01, 0.015, 0.02, 0.025, 0.03):
    s_a, s_t = slope(acoustic_rate, T), slope(total_rate, T)
    print(f"T = {T:.3f} eV: slope acoustic {resistivity(s_a):.3f},"
          f" total {resistivity(s_t):.3f};"
          f" exponent acoustic {s_a * T / acoustic_rate(T):.3f},"
          f" total {s_t * T / total_rate(T):.3f}")
print("WORKED POINT")
x0 = THETA_E / (2 * T0)
print(f"T = {T0} eV = {T0 * KELVIN:.1f} K")
print(f"x = theta_E/(2T) = {x0:.3f}, sinh(x)^2 = {np.sinh(x0)**2:.4f}")
print(f"Einstein hbar/tau = {einstein_rate(T0):.5f} eV")
print(f"acoustic hbar/tau = {acoustic_rate(T0):.5f} eV")
print(f"total rho = {rho0:.4f} angstrom"
      f" = {rho0 * MICRO_OHM_CM:.2f} microohm cm")
print("END OF UPWARD CURVATURE")
print(f"Einstein term: x = {x_star:.4f}, T/theta_E = {1 / (2 * x_star):.4f}")
print(f"total curve: T = {peak_total:.4f} eV = {peak_total * KELVIN:.0f} K")
print("FULL BOLTZMANN SOLUTION / UNIFORM-DRIFT FORMULA (no unit)")
for T, f_t, f_e in zip(full_T, full_total, full_E):
    print(f"T = {T:.3f} eV: Einstein alone {f_e / einstein_rate(T):.3f},"
          f" total {f_t / total_rate(T):.3f},"
          f" full total rho {resistivity(f_t):.4f} angstrom")
print(f"Einstein alone at T = theta_E/20: ratio {low_ratio:.4f},"
      f" 3T/theta_E = {3 / 20:.4f}")
print("all tests passed")
```

Output:

```
MODEL (T means kB*T; rho in units of hbar/e^2)
electron density n = 0.02 1/angstrom^3
hbar^2/m = 7.6200 eV angstrom^2
theta_D = 0.02 eV, theta_E = 0.08 eV
lambda_A = 0.1, lambda_E = 0.3 (no unit)
RESISTIVITY, uniform drift, angstrom
T = 0.005 eV: acoustic 0.00950, Einstein 0.00000, total 0.00950
T = 0.010 eV: acoustic 0.03328, Einstein 0.00266, total 0.03594
T = 0.015 eV: acoustic 0.05612, Einstein 0.02573, total 0.08185
T = 0.020 eV: acoustic 0.07804, Einstein 0.07522, total 0.15326
T = 0.025 eV: acoustic 0.09949, Einstein 0.14027, total 0.23976
T = 0.030 eV: acoustic 0.12068, Einstein 0.21174, total 0.33243
SLOPE d rho/dT (angstrom/eV) and exponent d ln rho/d ln T
T = 0.010 eV: slope acoustic 4.702, total 6.563; exponent acoustic 1.413, total 1.826
T = 0.015 eV: slope acoustic 4.456, total 11.976; exponent acoustic 1.191, total 2.195
T = 0.020 eV: slope acoustic 4.327, total 16.172; exponent acoustic 1.109, total 2.110
T = 0.025 eV: slope acoustic 4.259, total 18.129; exponent acoustic 1.070, total 1.890
T = 0.030 eV: slope acoustic 4.220, total 18.794; exponent acoustic 1.049, total 1.696
WORKED POINT
T = 0.025 eV = 290.1 K
x = theta_E/(2T) = 1.600, sinh(x)^2 = 5.6433
Einstein hbar/tau = 0.02138 eV
acoustic hbar/tau = 0.01516 eV
total rho = 0.2398 angstrom = 9.85 microohm cm
END OF UPWARD CURVATURE
Einstein term: x = 1.1735, T/theta_E = 0.4261
total curve: T = 0.0337 eV = 391 K
FULL BOLTZMANN SOLUTION / UNIFORM-DRIFT FORMULA (no unit)
T = 0.010 eV: Einstein alone 0.374, total 0.954, full total rho 0.0343 angstrom
T = 0.020 eV: Einstein alone 0.698, total 0.895, full total rho 0.1372 angstrom
T = 0.030 eV: Einstein alone 0.873, total 0.941, full total rho 0.3127 angstrom
Einstein alone at T = theta_E/20: ratio 0.1500, 3T/theta_E = 0.1500
all tests passed
```
